**Ring migration of a dopant–vacancy pair in the diamond lattice**

The program tests the bound-pair diffusivity \(D=L^2p_1w_xf/6\), with \(f=2k/(3w_x+2k)\), \(k=3w_{12}r\) and \(r=2w_{23}/(2w_{21}+3w_{23})\). Here \(L\) is the bond length, \(p_1\) the first-shell probability, \(w_x\) the dopant–vacancy exchange rate, \(w_{ab}\) the rate of one hop from shell \(a\) to shell \(b\), \(r\) the chance that an excursion changes sides, \(k\) the reorientation rate and \(f\) the correlation factor. Graph searches assert that no route between different first neighbours exists within two shells, that the shortest route has four hops through a third neighbour, and that avoiding third neighbours takes ten. A linear solution of the absorbing walk checks \(r\), and the smallest eigenvalue of a wave-vector-dependent rate matrix checks \(D\) at three thermal energies and several exchange rates. The largest relative difference in \(D\) is \(4.2\times10^{-6}\), and without the third shell \(D\) vanishes to rounding error. For the round model parameters at 1200 K, which are not fitted to a particular dopant, the output gives \(D=6.8\times10^{-8}\) cm²/s while the dopant is paired. It also gives about 165 reorientations per escape, or about 30 when the attraction ends at the second shell.

## Numerical check

```python
"""Vacancy-mediated migration of a dopant-vacancy pair in the diamond lattice.

Result under test: a vacancy confined to the first two neighbour shells of the
dopant cannot change sides, so the pair cannot migrate. With the third shell
it goes round a six-membered ring in four hops, and the pair diffusivity is
    D = L^2 p1 wx f / 6,   f = 2k/(3wx + 2k),
    k = 3 w12 r,           r = 2 w23/(2 w21 + 3 w23).
L: bond length; p1: probability that the vacancy is a first neighbour;
wx: dopant-vacancy exchange rate; wab: rate of one hop from shell a to b;
r: chance that an excursion ends at another first neighbour;
k: reorientation rate; f: correlation factor.
Coordinates are in units of a/4, with a the cubic lattice constant.
Sites with even coordinates form one sublattice, odd ones the other.
"""
from collections import Counter, deque
from itertools import combinations, product
import numpy as np
from scipy import constants
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import spsolve

BONDS = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
ORIGIN = (0, 0, 0)
FIRST, SECOND, THIRD, FIFTH = 3, 8, 11, 19   # squared distances, (a/4)^2


def diamond_neighbours(site):
    sign = 1 if site[0] % 2 == 0 else -1
    return [tuple(x + sign * b for x, b in zip(site, bond)) for bond in BONDS]


def squared_distance(site, centre=ORIGIN):
    return sum((x - c) ** 2 for x, c in zip(site, centre))


def grow_cluster(max_hops):
    distance = {ORIGIN: 0}
    queue = deque([ORIGIN])
    while queue:
        site = queue.popleft()
        if distance[site] == max_hops:
            continue
        for nxt in diamond_neighbours(site):
            if nxt not in distance:
                distance[nxt] = distance[site] + 1
                queue.append(nxt)
    return distance


def shortest_route(start, goal, allowed, neighbours):
    previous = {start: None}
    queue = deque([start])
    while queue:
        site = queue.popleft()
        if site == goal:
            route = []
            while site is not None:
                route.append(site)
                site = previous[site]
            return route[::-1]
        for nxt in neighbours(site):
            if nxt not in previous and allowed(nxt):
                previous[nxt] = site
                queue.append(nxt)
    return None


# ---------------- geometry of the routes ----------------
cluster = grow_cluster(8)
shell_counts = Counter(squared_distance(s) for s in cluster)
three_bond_counts = Counter(squared_distance(s)
                            for s, hops in cluster.items() if hops == 3)
assert set(three_bond_counts) == {THIRD, FIFTH}


def contacts_with_second_shell(shell):
    counts = {sum(squared_distance(n) == SECOND for n in diamond_neighbours(s))
              for s in cluster if squared_distance(s) == shell}
    assert len(counts) == 1
    return counts.pop()


third_contacts = contacts_with_second_shell(THIRD)
fifth_contacts = contacts_with_second_shell(FIFTH)
assert third_contacts == 2 and fifth_contacts == 1

ring_lengths, detour_lengths = set(), set()
for start, goal in combinations(BONDS, 2):
    assert shortest_route(start, goal,
                          lambda s: 0 < squared_distance(s) <= SECOND,
                          diamond_neighbours) is None
    ring = shortest_route(start, goal, lambda s: s != ORIGIN and s in cluster,
                          diamond_neighbours)
    assert [squared_distance(s) for s in ring] == [FIRST, SECOND, THIRD,
                                                   SECOND, FIRST]
    ring_lengths.add(len(ring) - 1)
    detour = shortest_route(
        start, goal,
        lambda s: s in cluster and squared_distance(s) not in (0, THIRD),
        diamond_neighbours)
    detour_lengths.add(len(detour) - 1)
assert ring_lengths == {4} and detour_lengths == {10}

# Exchange, ring excursion, second exchange: follow the dopant itself.
dopant = BONDS[0]                  # it has jumped from the origin to here
net_squared = set()
for goal in diamond_neighbours(dopant):
    if goal != ORIGIN:
        route = shortest_route(
            ORIGIN, goal,
            lambda s: 0 < squared_distance(s, dopant) <= THIRD,
            diamond_neighbours)
        assert len(route) - 1 == 4
        net_squared.add(squared_distance(goal))
assert net_squared == {SECOND}

# Contrast: in fcc the first neighbours of a site touch one another.
FCC_STEPS = [v for v in product((-1, 0, 1), repeat=3)
             if squared_distance(v) == 2]


def fcc_neighbours(site):
    return [tuple(x + v for x, v in zip(site, step)) for step in FCC_STEPS]


fcc_routes = [shortest_route(FCC_STEPS[0], goal,
                             lambda s: squared_distance(s) == 2,
                             fcc_neighbours) for goal in FCC_STEPS[1:]]
assert all(route is not None for route in fcc_routes)
fcc_shortest = min(len(route) - 1 for route in fcc_routes)

# ---------------- example parameters (round model values) ----------------
lattice_nm = 0.543
temperature = 1200.0
attempt_rate = 1.0e13
free_barrier = 0.4
exchange_barrier = 0.3
energies = {FIRST: -1.2, SECOND: -0.7, THIRD: -0.4, FIFTH: -0.2}
boltzmann_ev = constants.k / constants.e
thermal = boltzmann_ev * temperature


def hop_rate(shell_from, shell_to, kT, levels=energies):
    barrier = free_barrier + 0.5 * (levels.get(shell_to, 0.0)
                                    - levels.get(shell_from, 0.0))
    return attempt_rate * np.exp(-barrier / kT)


def ring_formula(kT, exchange=None):
    w12 = hop_rate(FIRST, SECOND, kT)
    w21 = hop_rate(SECOND, FIRST, kT)
    w23 = hop_rate(SECOND, THIRD, kT)
    wx = exchange
    if wx is None:
        wx = attempt_rate * np.exp(-exchange_barrier / kT)
    r = 2 * w23 / (2 * w21 + 3 * w23)
    k = 3 * w12 * r
    weights = [shell_counts[s] * np.exp(-energies[s] / kT)
               for s in (FIRST, SECOND, THIRD)]
    p1 = weights[0] / sum(weights)
    f = 2 * k / (3 * wx + 2 * k)
    diffusivity = (3 / 16) * p1 * wx * f / 6      # in a^2/s
    return dict(w12=w12, w21=w21, w23=w23, wx=wx, r=r, k=k, p1=p1, f=f,
                D=diffusivity)


def diffusivity_from_spectrum(shells, kT, exchange, direction=(1, 2, 3)):
    """Decay rate of a long density wave of dopants, divided by q^2."""
    sites = [s for s in cluster if squared_distance(s) in shells]
    index = {s: i for i, s in enumerate(sites)}
    n = len(sites)
    matrix = np.zeros((2 * n, 2 * n), dtype=complex)
    q_size = 0.02                                  # in 1/a
    q = q_size * np.array(direction) / np.linalg.norm(direction)
    for site, i in index.items():
        here = squared_distance(site)
        for nxt in diamond_neighbours(site):
            if nxt in index:
                there = squared_distance(nxt)
                forward = hop_rate(here, there, kT)
                backward = hop_rate(there, here, kT)
                for block in (0, n):
                    matrix[block + i, block + i] += forward
                    matrix[block + i, block + index[nxt]] -= np.sqrt(
                        forward * backward)
        if here == FIRST:
            phase = np.exp(-1j * np.dot(q, site) / 4)
            matrix[i, i] += exchange
            matrix[n + i, n + i] += exchange
            matrix[n + i, i] -= exchange * phase
            matrix[i, n + i] -= exchange * np.conj(phase)
    return np.linalg.eigvalsh(matrix)[0] / q_size ** 2


def excursion_outcome(sites, kT, levels, closed):
    """Chances that an excursion ends on the same or another first neighbour."""
    transient = [s for s in sites if squared_distance(s) > FIRST]
    index = {s: i for i, s in enumerate(transient)}
    rows, columns, values = [], [], []
    source = np.zeros((len(transient), 2))
    start = BONDS[0]
    for site, i in index.items():
        total = 0.0
        here = squared_distance(site)
        for nxt in diamond_neighbours(site):
            if closed and nxt not in sites:
                continue
            there = squared_distance(nxt)
            rate = hop_rate(here, there, kT, levels)
            total += rate
            if there == FIRST:
                source[i, 0 if nxt == start else 1] += rate
            elif nxt in index:
                rows.append(i)
                columns.append(index[nxt])
                values.append(-rate)
        source[i] /= total
        for position in range(len(values) - 1, -1, -1):
            if rows[position] != i:
                break
            values[position] /= total
        rows.append(i)
        columns.append(i)
        values.append(1.0)
    system = csc_matrix((values, (rows, columns)),
                        shape=(len(transient), len(transient)))
    exits = [index[s] for s in diamond_neighbours(start) if s != ORIGIN]
    result = []
    for column in (0, 1):
        chance = spsolve(system, source[:, column],
                         permc_spec="MMD_AT_PLUS_A")
        result.append(float(np.mean(chance[exits])))
    return result


# ---------------- tests of the kinetic formulas ----------------
ring_shells = (FIRST, SECOND, THIRD)
ring_sites = {s for s in cluster if squared_distance(s) in ring_shells}
worst_difference = 0.0
for kT in (thermal, 0.3, 1.0):
    same, other = excursion_outcome(ring_sites, kT, energies, closed=True)
    base = ring_formula(kT)
    assert abs(same + other - 1) < 1e-9
    assert abs(other / base["r"] - 1) < 1e-8
    for exchange in (0.1 * base["k"], base["k"], 10 * base["k"], base["wx"]):
        predicted = ring_formula(kT, exchange)["D"]
        measured = diffusivity_from_spectrum(ring_shells, kT, exchange)
        worst_difference = max(worst_difference, abs(measured / predicted - 1))
# The finite wave vector leaves an error of order (q a)^2.
assert worst_difference < 1e-3

example = ring_formula(thermal)
without_third = diffusivity_from_spectrum((FIRST, SECOND), thermal,
                                          example["wx"])
only_dead_ends = diffusivity_from_spectrum((FIRST, SECOND, FIFTH), thermal,
                                           example["wx"])
# Zero is reached only to the rounding error of the large matrix elements.
assert abs(without_third) < 1e-4 * example["D"]
assert abs(only_dead_ends) < 1e-4 * example["D"]
spectrum_ring = diffusivity_from_spectrum(ring_shells, thermal, example["wx"])
spectrum_fifth = diffusivity_from_spectrum(ring_shells + (FIFTH,), thermal,
                                           example["wx"])
dead_end_shift = spectrum_fifth / spectrum_ring - 1
fast_limit = (3 / 16) * example["p1"] * example["k"] / 9
assert abs(fast_limit / example["D"] - 1) < 0.02

# Effective migration energy against the highest saddle on the ring.
step = 1e-3
beta = 1 / thermal
effective_energy = -(np.log(ring_formula(1 / (beta * (1 + step)))["D"])
                     - np.log(ring_formula(1 / (beta * (1 - step)))["D"])
                     ) / (2 * step * beta)
ring_saddle = max(free_barrier + 0.5 * (energies[a] + energies[b])
                  for a, b in ((FIRST, SECOND), (SECOND, THIRD))
                  ) - energies[FIRST]
assert ring_saddle - thermal < effective_energy < ring_saddle

# ---------------- dissociation, neglected by the closed pair ----------------
short_range = {FIRST: energies[FIRST], SECOND: energies[SECOND]}


def turns_per_escape(max_hops, levels):
    sites = grow_cluster(max_hops)
    same, other = excursion_outcome(sites, thermal, levels, closed=False)
    return other / (1 - same - other)


def extrapolated_turns(small, large, levels):
    """Remove the leading error, inverse in the absorbing radius."""
    n_small = turns_per_escape(small - 1, levels)
    n_large = turns_per_escape(large - 1, levels)
    return (large * n_large - small * n_small) / (large - small)


turns_coarse = extrapolated_turns(8, 16, energies)
turns_long = extrapolated_turns(12, 24, energies)
turns_short = extrapolated_turns(12, 24, short_range)
turns_shift = turns_long / turns_coarse - 1
assert abs(turns_shift) < 0.03
assert turns_long > turns_short > 0
range_nm = lattice_nm * np.sqrt(6 * example["D"] * turns_long
                                / (example["p1"] * example["k"]))

lowest_barrier = min(free_barrier + 0.5 * (energies[b] - energies[a])
                     for a, b in ((FIRST, SECOND), (SECOND, FIRST),
                                  (SECOND, THIRD), (THIRD, SECOND)))
tunnelling = (constants.h * attempt_rate
              / (constants.k * temperature)) ** 2 / 24
mean_cosine = (example["f"] - 1) / (example["f"] + 1)
same_side = (1 - 3 * mean_cosine) / 4
diffusivity_cm2 = example["D"] * (lattice_nm * 1e-7) ** 2

# ---------------- printed results ----------------
print("GEOMETRY")
for name, shell in (("first", FIRST), ("second", SECOND), ("third", THIRD),
                    ("fifth", FIFTH)):
    print(f"{name} neighbours: {shell_counts[shell]} sites at "
          f"{lattice_nm * np.sqrt(shell) / 4:.4f} nm")
print("second-shell contacts of a third neighbour:", third_contacts)
print("second-shell contacts of a fifth neighbour:", fifth_contacts)
print("hops round the six-membered ring:", min(ring_lengths))
print("hops if third neighbours are avoided:", min(detour_lengths))
print("hops between touching first neighbours in fcc:", fcc_shortest)
print(f"dopant shift after two exchanges: "
      f"{lattice_nm * np.sqrt(min(net_squared)) / 4:.4f} nm")
print("MODEL INPUTS")
print(f"lattice constant: {lattice_nm:.3f} nm")
print(f"temperature: {temperature:.0f} K; kT: {thermal:.4f} eV")
print(f"attempt frequency: {attempt_rate / 1e12:.0f} THz")
print(f"free-vacancy barrier: {free_barrier:.2f} eV")
print(f"dopant exchange barrier: {exchange_barrier:.2f} eV")
print("vacancy energy in shells 1, 2, 3, 5:",
      ", ".join(f"{e:.2f}" for e in energies.values()), "eV")
print("RATES AND DIFFUSIVITY")
for label, key in (("w12", "w12"), ("w21", "w21"), ("w23", "w23"),
                   ("exchange wx", "wx"), ("reorientation k", "k")):
    print(f"{label}: {example[key]:.3e} 1/s")
print(f"excursions ending on another side, r: {example['r']:.5f}")
print(f"first-shell probability p1: {example['p1']:.4f}")
print(f"exchanges per reorientation wx/k: {example['wx'] / example['k']:.1f}")
print(f"next exchange from the same side: {same_side:.5f}")
print(f"mean cosine: {mean_cosine:.5f}")
print(f"correlation factor f: {example['f']:.4e}")
print(f"bound-pair diffusivity D: {diffusivity_cm2:.3e} cm2/s")
print(f"fast-exchange limit over D: {fast_limit / example['D']:.5f}")
print(f"highest ring saddle above pair: {ring_saddle:.3f} eV")
print(f"effective migration energy: {effective_energy:.3f} eV")
print(f"largest formula-spectrum difference: {worst_difference:.1e}")
print(f"D without third shell over D (rounding): "
      f"{abs(without_third) / example['D']:.0e}")
print("NEGLECTED EFFECTS")
print(f"fifth-shell dead ends change D by: {100 * dead_end_shift:.3f} %")
print(f"reorientations per escape: {turns_long:.1f}")
print(f"shift from larger clusters: {100 * turns_shift:.2f} %")
print(f"same, no attraction past second shell: {turns_short:.2f}")
print(f"rms dopant range before escape: {range_nm:.2f} nm")
print(f"lowest hop barrier: {lowest_barrier:.2f} eV, "
      f"{lowest_barrier / thermal:.2f} kT")
print(f"leading tunnelling correction to a rate: {100 * tunnelling:.2f} %")
print("all good")
```

Output:

```
GEOMETRY
first neighbours: 4 sites at 0.2351 nm
second neighbours: 12 sites at 0.3840 nm
third neighbours: 12 sites at 0.4502 nm
fifth neighbours: 12 sites at 0.5917 nm
second-shell contacts of a third neighbour: 2
second-shell contacts of a fifth neighbour: 1
hops round the six-membered ring: 4
hops if third neighbours are avoided: 10
hops between touching first neighbours in fcc: 1
dopant shift after two exchanges: 0.3840 nm
MODEL INPUTS
lattice constant: 0.543 nm
temperature: 1200 K; kT: 0.1034 eV
attempt frequency: 10 THz
free-vacancy barrier: 0.40 eV
dopant exchange barrier: 0.30 eV
vacancy energy in shells 1, 2, 3, 5: -1.20, -0.70, -0.40, -0.20 eV
RATES AND DIFFUSIVITY
w12: 1.863e+10 1/s
w21: 2.344e+12 1/s
w23: 4.899e+10 1/s
exchange wx: 5.496e+11 1/s
reorientation k: 1.132e+09 1/s
excursions ending on another side, r: 0.02026
first-shell probability p1: 0.9755
exchanges per reorientation wx/k: 485.4
next exchange from the same side: 0.99795
mean cosine: -0.99726
correlation factor f: 1.3714e-03
bound-pair diffusivity D: 6.775e-08 cm2/s
fast-exchange limit over D: 1.00137
highest ring saddle above pair: 1.050 eV
effective migration energy: 1.024 eV
largest formula-spectrum difference: 4.2e-06
D without third shell over D (rounding): 1e-07
NEGLECTED EFFECTS
fifth-shell dead ends change D by: -0.018 %
reorientations per escape: 164.6
shift from larger clusters: 0.42 %
same, no attraction past second shell: 29.69
rms dopant range before escape: 2.46 nm
lowest hop barrier: 0.15 eV, 1.45 kT
leading tunnelling correction to a rate: 0.67 %
all good
```
